# When a constant-current conductance map reverses the density contrast: a numerical check

```python
"""Constant-current stabilisation can reverse a dI/dV contrast.

Result under test, for two sites A and B:
    recorded = fixed_height - r * current_contrast
recorded:         ln(gA/gB), each site at its own stabilised tip height
fixed_height:     ln(gA/gB), both sites at the stabilised height of B
current_contrast: ln(IA/IB) at that height and at the setpoint bias
r: mean decay rate of g over that of I, above A, between the two heights
g = dI/dV at fixed height. Units: nm, eV, V, nA, nS.
Height h is counted from a reference plane at the tip's centre of curvature.
c = cos(G x): c = +1 is site A, c = -1 is site B.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erf

# Decay constant per sqrt(eV), in 1/nm
K = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
PERIOD = 3.0
G = 2 * np.pi / PERIOD
BACKGROUND = 0.1            # nS on the reference plane
LEVELS = (0.4, 0.9)         # eV
WEIGHTS = (0.05, 0.2)       # nA, current of a full level at a = 0
V_MAP, I_SET = 0.4, 0.1
GAP = 0.7                   # nm, vacuum gap at h = 0, for error estimates
BASE = dict(phi=4.0, a=(0.1, 0.3), width=0.05, common=False,
            gap=None, tip=0.0, pwave=False)
NODES, NODE_WEIGHTS = np.polynomial.legendre.leggauss(240)


def rates(E, p):
    """Decay rates of the uniform and of the corrugated wave component."""
    if p["common"]:
        k = K * np.sqrt(p["phi"]) + 0 * E
        return k, k
    k = K * np.sqrt(p["phi"] - E)
    return k, np.sqrt(k**2 + G**2)


def wave(c, h, E, a, p):
    k, q = rates(E, p)
    boost = q / k if p["pwave"] else 1.0
    return np.exp(-k * h) + a * c * boost * np.exp(-q * h)


def line(E, centre, width):
    return np.exp(-0.5 * ((E - centre) / width)**2) / (
        width * np.sqrt(2 * np.pi))


def spectrum(c, h, E, p):
    k, _ = rates(E, p)
    total = BACKGROUND * np.exp(-2 * k * h)
    for e, s, a in zip(LEVELS, WEIGHTS, p["a"]):
        total = total + s * line(E, e, p["width"]) * wave(c, h, E, a, p)**2
    return total


def current(c, h, V, p):
    """Current by quadrature over the bias window."""
    E = 0.5 * V * (NODES + 1)
    f = spectrum(c, h, E, p)
    if p["gap"] is not None:      # mean height of a bias-tilted barrier
        dk = K * (np.sqrt(p["phi"] - E + V / 2) - np.sqrt(p["phi"] - E))
        f = f * np.exp(-2 * dk * (p["gap"] + h))
    f = f * (1 + p["tip"] * (E - V))
    return 0.5 * V * np.sum(NODE_WEIGHTS * f)


def conductance(c, h, V, p, step=2e-4):
    """dI/dV from the current itself, at fixed height."""
    return (current(c, h, V + step, p)
            - current(c, h, V - step, p)) / (2 * step)


def height(c, Vs, I0, p):
    return brentq(lambda h: np.log(current(c, h, Vs, p) / I0),
                  -0.5, 0.6, xtol=1e-13)


def recorded(c, Vs, p, I0=I_SET):
    return conductance(c, height(c, Vs, I0, p), V_MAP, p)


def log_recorded(Vs, pA=BASE, pB=None, I0=I_SET):
    pB = pA if pB is None else pB
    return np.log(recorded(1, Vs, pA, I0) / recorded(-1, Vs, pB, I0))


def log_fixed(h, pA=BASE, pB=None):
    pB = pA if pB is None else pB
    return np.log(conductance(1, h, V_MAP, pA)
                  / conductance(-1, h, V_MAP, pB))


def minus_slope(c, h, E, p):
    """Analytic -d(spectrum)/dh for an s-wave tip."""
    k, q = rates(E, p)
    total = 2 * k * BACKGROUND * np.exp(-2 * k * h)
    for e, s, a in zip(LEVELS, WEIGHTS, p["a"]):
        du = k * np.exp(-k * h) + a * c * q * np.exp(-q * h)
        total = total + 2 * s * line(E, e, p["width"]) * (
            wave(c, h, E, a, p) * du)
    return total


def decay_g(c, h, p):
    return minus_slope(c, h, V_MAP, p) / spectrum(c, h, V_MAP, p)


def decay_I(c, h, Vs, p):
    E = 0.5 * Vs * (NODES + 1)
    return (np.sum(NODE_WEIGHTS * minus_slope(c, h, E, p))
            / np.sum(NODE_WEIGHTS * spectrum(c, h, E, p)))


def integrated_density(c, V):
    """Closed integral of the reference-plane spectrum from 0 to V."""
    total = BACKGROUND * V
    for e, s, a in zip(LEVELS, WEIGHTS, BASE["a"]):
        r2 = np.sqrt(2) * BASE["width"]
        total += s * (1 + a * c)**2 * 0.5 * (
            erf((V - e) / r2) + erf(e / r2))
    return total


# The vacuum tails obey the Schroedinger equation (finite differences)
d, x0, h0 = 1e-3, 0.37, 0.05
for e, a in zip(LEVELS, BASE["a"]):
    def u(x, h):
        return wave(np.cos(G * x), h, e, a, BASE)
    lap = (u(x0 + d, h0) + u(x0 - d, h0) + u(x0, h0 + d)
           + u(x0, h0 - d) - 4 * u(x0, h0)) / d**2
    assert abs(lap / K**2 / ((BASE["phi"] - e) * u(x0, h0)) - 1) < 1e-4

print("Inputs")
print(f"period {PERIOD:.1f} nm; work function {BASE['phi']:.1f} eV")
print(f"levels {LEVELS[0]:.1f}, {LEVELS[1]:.1f} eV;"
      f" std width {BASE['width']:.2f} eV")
print(f"level weights {WEIGHTS[0]:.2f}, {WEIGHTS[1]:.2f} nA")
print(f"corrugations a1 {BASE['a'][0]:.1f}, a2 {BASE['a'][1]:.1f}")
print(f"background {BACKGROUND:.1f} nS; map bias {V_MAP:.1f} V;"
      f" setpoint {I_SET:.1f} nA")
k1, q1 = rates(LEVELS[0], BASE)
k2, q2 = rates(LEVELS[1], BASE)
print(f"state 1: kappa {k1:.3f}, q {q1:.3f} 1/nm")
print(f"state 2: kappa {k2:.3f}, q {q2:.3f} 1/nm")

print("Constant height, h = 0")
gA0, gB0 = (conductance(c, 0.0, V_MAP, BASE) for c in (1, -1))
print(f"gA {gA0:.4f} nS, gB {gB0:.4f} nS, ratio {gA0 / gB0:.4f}")
fixed_range = [log_fixed(h) for h in np.linspace(-0.1, 0.2, 13)]
assert min(fixed_range) > 0
print(f"ratio for h from -0.1 to 0.2 nm: {np.exp(min(fixed_range)):.3f}"
      f" to {np.exp(max(fixed_range)):.3f}")

print("Constant-current stabilisation: hA, hB in pm; gA, gB in nS")
result = {}
for Vs in (0.2, 0.4, 0.65, 1.2):
    hA, hB = height(1, Vs, I_SET, BASE), height(-1, Vs, I_SET, BASE)
    gA, gB = recorded(1, Vs, BASE), recorded(-1, Vs, BASE)
    chi = np.log(gA / gB)
    fixed = log_fixed(hB)
    lam = np.log(current(1, hB, Vs, BASE) / current(-1, hB, Vs, BASE))
    hs = hB + 0.5 * (hA - hB) * (NODES + 1)
    mean_g = 0.5 * np.sum(NODE_WEIGHTS * decay_g(1, hs, BASE))
    mean_I = 0.5 * sum(w * decay_I(1, h, Vs, BASE)
                       for w, h in zip(NODE_WEIGHTS, hs))
    r = mean_g / mean_I
    assert abs(chi - (fixed - r * lam)) < 2e-5
    result[Vs] = (hA, hB, chi, fixed, lam, r)
    print(f"Vs {Vs:.2f} V: hA {1e3 * hA:.1f} hB {1e3 * hB:.1f}"
          f" gA {gA:.4f} gB {gB:.4f} ratio {gA / gB:.4f}")
assert abs(result[0.2][2] - result[0.2][3]) < 1e-3
assert 0 < result[0.65][2] < result[0.65][3]
assert 0 < result[0.4][2] < result[0.4][3]
assert result[1.2][2] < 0 < result[1.2][3]

hA, hB, chi, fixed, lam, r = result[1.2]
print("Contrast law at Vs = 1.2 V (natural logs)")
print(f"fixed-height {fixed:.4f}; current contrast {lam:.4f}; r {r:.4f}")
print(f"law gives {fixed - r * lam:.4f}; direct {chi:.4f}")
print(f"tip retraction over A relative to B: {1e3 * (hA - hB):.2f} pm")
r_local = decay_g(1, hB, BASE) / decay_I(1, hB, 1.2, BASE)
assert abs(fixed - r_local * lam - chi) < 0.01
print(f"with r taken at hB only: {fixed - r_local * lam:.4f}")

# One common decay rate: closed formula against root finding
same = {**BASE, "common": True}
for c in (1, -1, 0.3):
    for I0 in (0.02, 0.5):
        closed = I0 * spectrum(c, 0.0, V_MAP, same) / (
            integrated_density(c, 1.2))
        assert abs(recorded(c, 1.2, same, I0) / closed - 1) < 2e-5
print(f"common-decay ratio at 1.2 V: {np.exp(log_recorded(1.2, same)):.4f}")

# Setpoint bias at which the recorded contrast vanishes
V_cross = brentq(log_recorded, 0.65, 1.2)
V_simple = brentq(lambda V: np.log(gA0 / gB0) - np.log(
    integrated_density(1, V) / integrated_density(-1, V)), 0.65, 1.2)
assert abs(V_cross - V_simple) < 0.02
print(f"crossover setpoint bias {V_cross:.4f} V;"
      f" common-decay estimate {V_simple:.4f} V")

# The setpoint current matters far less than the setpoint bias
by_current = [log_recorded(1.2, I0=i) for i in (0.02, 0.1, 0.5)]
assert max(by_current) < 0
assert np.ptp(by_current) < 0.25 * (result[0.2][2] - chi)
print("ratio at 1.2 V for 0.02, 0.1, 0.5 nA: "
      + ", ".join(f"{np.exp(v):.4f}" for v in by_current))

# Control: without corrugation of state 2 there is no reversal
control = log_recorded(1.2, {**BASE, "a": (BASE["a"][0], 0.0)})
assert control > 0
print(f"control, state 2 uniform: ratio {np.exp(control):.4f}")

# Profiles across half a period
xs = np.linspace(0, PERIOD / 2, 7)
flat = np.array([conductance(np.cos(G * x), 0, V_MAP, BASE) for x in xs])
rec = np.array([recorded(np.cos(G * x), 1.2, BASE) for x in xs])
assert np.all(np.diff(flat) < 0) and np.all(np.diff(rec) > 0)
print("Profiles: x in nm, g at h = 0 and g recorded at Vs 1.2 V, in nS")
for i in (0, 3, 6):
    print(f"x {xs[i]:.2f}: fixed {flat[i]:.4f}, recorded {rec[i]:.4f}")

# Restoring the height difference with the decay constant of state 1
restored = chi + 2 * k1 * (hA - hB)
kappa_error = 0.1 * 2 * k1 * (hA - hB)
assert abs(restored - fixed) < 0.02
print(f"height-corrected ratio {np.exp(restored):.4f};"
      f" true at hB {np.exp(fixed):.4f}")
print(f"log error from a 10 % error of kappa: {kappa_error:.4f}")

print("Neglected effects: ratio recorded at 1.2 V; ratio at fixed h = 0")
kT = const.k * 5.0 / const.e
lockin_rms = 0.010
broad = np.sqrt(BASE["width"]**2 + np.pi**2 * kT**2 / 3
                + lockin_rms**2 / 2)
high, low = {**BASE, "phi": 4.1}, {**BASE, "phi": 3.9}
variants = {
    "bias-tilted barrier, gap 0.7 nm": ({**BASE, "gap": GAP},) * 2,
    "barrier lowered by 1 eV": ({**BASE, "phi": 3.0},) * 2,
    "work function 0.2 eV higher on A": (high, low),
    "work function 0.2 eV lower on A": (low, high),
    "tip density slope +0.5 per eV": ({**BASE, "tip": 0.5},) * 2,
    "tip density slope -0.5 per eV": ({**BASE, "tip": -0.5},) * 2,
    "p_z-wave tip": ({**BASE, "pwave": True},) * 2,
    "5 K and 10 mV rms lock-in": ({**BASE, "width": broad},) * 2,
}
for name, (pA, pB) in variants.items():
    rec_log, fix_log = log_recorded(1.2, pA, pB), log_fixed(0.0, pA, pB)
    assert rec_log < 0 < fix_log
    print(f"{name}: {np.exp(rec_log):.4f}; {np.exp(fix_log):.4f}")
whole_gap = 2 * GAP * (rates(V_MAP, high)[0] - rates(V_MAP, low)[0])
print(f"0.2 eV over the whole 0.7 nm gap: log shift {whole_gap:.3f}")
life = const.hbar * I_SET * 1e-9 / const.e**2
print(f"lifetime broadening by 0.1 nA: {1e6 * life:.2f} micro-eV")
print(f"change of g for 1 pm drift: {100 * np.expm1(2e-3 * k1):.2f} %")
print("PASS")
```

Running it gives:

```
Inputs
period 3.0 nm; work function 4.0 eV
levels 0.4, 0.9 eV; std width 0.05 eV
level weights 0.05, 0.20 nA
corrugations a1 0.1, a2 0.3
background 0.1 nS; map bias 0.4 V; setpoint 0.1 nA
state 1: kappa 9.721, q 9.944 1/nm
state 2: kappa 9.020, q 9.260 1/nm
Constant height, h = 0
gA 0.5827 nS, gB 0.4231 nS, ratio 1.3771
ratio for h from -0.1 to 0.2 nm: 1.358 to 1.387
Constant-current stabilisation: hA, hB in pm; gA, gB in nS
Vs 0.20 V: hA -79.5 hB -79.5 gA 2.7424 gB 1.9801 ratio 1.3850
Vs 0.40 V: hA -17.8 hB -25.6 gA 0.8246 gB 0.6950 ratio 1.1865
Vs 0.65 V: hA 11.6 hB 2.7 gA 0.4648 gB 0.4012 ratio 1.1584
Vs 1.20 V: hA 89.2 hB 51.2 gA 0.1026 gB 0.1566 ratio 0.6551
Contrast law at Vs = 1.2 V (natural logs)
fixed-height 0.3164; current contrast 0.7001; r 1.0561
law gives -0.4230; direct -0.4230
tip retraction over A relative to B: 37.96 pm
with r taken at hB only: -0.4226
common-decay ratio at 1.2 V: 0.6866
crossover setpoint bias 0.8428 V; common-decay estimate 0.8445 V
ratio at 1.2 V for 0.02, 0.1, 0.5 nA: 0.6467, 0.6551, 0.6653
control, state 2 uniform: ratio 1.3004
Profiles: x in nm, g at h = 0 and g recorded at Vs 1.2 V, in nS
x 0.00: fixed 0.5827, recorded 0.1026
x 0.75: fixed 0.4989, recorded 0.1260
x 1.50: fixed 0.4231, recorded 0.1566
height-corrected ratio 1.3704; true at hB 1.3721
log error from a 10 % error of kappa: 0.0738
Neglected effects: ratio recorded at 1.2 V; ratio at fixed h = 0
bias-tilted barrier, gap 0.7 nm: 0.7126; 1.4083
barrier lowered by 1 eV: 0.6416; 1.3771
work function 0.2 eV higher on A: 0.6578; 1.3771
work function 0.2 eV lower on A: 0.6523; 1.3771
tip density slope +0.5 per eV: 0.6237; 1.3933
tip density slope -0.5 per eV: 0.6724; 1.3631
p_z-wave tip: 0.6474; 1.3873
5 K and 10 mV rms lock-in: 0.6547; 1.3762
0.2 eV over the whole 0.7 nm gap: log shift 0.378
lifetime broadening by 0.1 nA: 0.41 micro-eV
change of g for 1 pm drift: 1.96 %
PASS
```
